# Profile Likelihood of Stress-Voiding Lifetimes: Stress Exponent and Stress-Free Temperature: a numerical check

```python
# Stress-voiding lifetimes: maximum likelihood and the n-T0 ridge.
# Result under test: for lognormal lives with median
#   A*((T0-T)/100 K)**(-n)*exp((Ea/k)*(1/T-1/Tr)),
# the estimates of n and T0 are positively correlated for any design,
# and the profile likelihood in T0 has finite plateaus at both ends.
# A: scale (h), Ea: activation energy (eV), n: stress exponent,
# T0: stress-free temperature (K), Tr: reference temperature (K),
# gap: T0 minus hottest oven temperature (K), noise: sd of log life.
import numpy as np
import sympy as sp
from scipy import constants
from scipy.integrate import quad
from scipy.optimize import brentq, least_squares, minimize_scalar
from scipy.stats import chi2, norm

kB = constants.k / constants.e
Tr, T_use = 575.0, 378.0
truth = np.array([np.log(100.0), 1.2, 3.0, 690.0])
noise, parts = 0.3, 30
ovens = np.arange(475.0, 651.0, 25.0)
hot = ovens.max()
total = parts * len(ovens)
crit = chi2.ppf(0.95, 1)
rng = np.random.default_rng(1)


def inverse_energy(temp):
    return (1 / temp - 1 / Tr) / kB


def log_median(temp, p):
    return (p[0] + p[1] * inverse_energy(temp)
            - p[2] * np.log((p[3] - temp) / 100.0))


def fit_at_gap(gap, temps, means):
    """Linear least squares for A, Ea, n at a fixed T0."""
    top = temps.max()
    shape = np.log1p((top - temps) / gap)
    scale = np.linalg.norm(shape)
    X = np.column_stack([np.ones(len(temps)), inverse_energy(temps),
                         -shape / scale])
    c = np.linalg.lstsq(X, means, rcond=None)[0]
    n = c[2] / scale
    p = np.array([c[0] + n * np.log(gap / 100.0), c[1], n, gap + top])
    return np.sum((means - X @ c) ** 2), p


def linear_misfit(columns, target):
    X = np.column_stack(columns)
    c = np.linalg.lstsq(X, target, rcond=None)[0]
    return np.sum((target - X @ c) ** 2)


def misfit_fixed_n(n, gap, means):
    shape = np.log1p((hot - ovens) / gap)
    return linear_misfit([np.ones(len(ovens)), inverse_energy(ovens)],
                         means + n * shape)


def best_gap(func):
    """Scan log(gap), then refine the lowest point."""
    grid = np.linspace(np.log(1e-3), np.log(1e6), 160)
    i = int(np.argmin([func(np.exp(u)) for u in grid]))
    lo, hi = grid[max(i - 1, 0)], grid[min(i + 1, len(grid) - 1)]
    r = minimize_scalar(lambda u: func(np.exp(u)), bounds=(lo, hi),
                        method="bounded", options={"xatol": 1e-10})
    return np.exp(r.x)


def fit(temps, means):
    gap = best_gap(lambda g: fit_at_gap(g, temps, means)[0])
    return fit_at_gap(gap, temps, means)


def gradient(temps, p):
    """Complex-step derivatives of log median with respect to p."""
    cols = []
    for j in range(4):
        q = p.astype(complex)
        q[j] += 1e-20j
        cols.append(np.imag(log_median(temps, q)) / 1e-20)
    return np.column_stack(cols)


def covariance(temps, p, weights, sd):
    J = gradient(temps, p) * np.sqrt(weights)[:, None]
    size = np.linalg.norm(J, axis=0)
    Ri = np.linalg.inv(np.linalg.qr(J / size)[1])
    return sd**2 * (Ri @ Ri.T) / np.outer(size, size)


def correlation(C):
    return C[2, 3] / np.sqrt(C[2, 2] * C[3, 3])


# Shortest life: stationary-point formula against direct minimization.
a, Ea, n0, T0 = truth
T_fast = (-Ea + np.sqrt(Ea**2 + 4 * n0 * kB * Ea * T0)) / (2 * n0 * kB)
direct = minimize_scalar(lambda t: log_median(t, truth),
                         bounds=(450, 689), method="bounded",
                         options={"xatol": 1e-7})
assert abs(direct.x - T_fast) < 1e-3

# Curvatures in inverse temperature that fix the correlation sign.
b, S = sp.symbols("b S", positive=True)
Tsym = 1 / b
f2 = sp.diff(sp.log(S - Tsym), b, 2)
g2 = sp.diff(1 / (S - Tsym), b, 2)
assert sp.simplify(f2 - Tsym**2 * (1 - S**2 / (S - Tsym)**2)) == 0
assert sp.simplify(g2 - 2 * S * Tsym**3 / (S - Tsym)**3) == 0

# Synthetic data and estimate.
mu = log_median(ovens, truth)
logs = mu[:, None] + noise * rng.normal(size=(len(ovens), parts))
means = logs.mean(axis=1)
within_cells = np.sum((logs - means[:, None]) ** 2, axis=1)
within = within_cells.sum()
mis_best, est = fit(ovens, means)
rss_best = within + parts * mis_best
sd_fit = np.sqrt(rss_best / total)


def deviance(misfit):
    return total * np.log((within + parts * misfit) / rss_best)


def dev_T0(gap):
    return deviance(fit_at_gap(gap, ovens, means)[0])


def dev_n(n):
    g = best_gap(lambda q: misfit_fixed_n(n, q, means))
    return deviance(misfit_fixed_n(n, g, means))


# Direct nonlinear likelihood fit to every individual life.
raw_T, raw_y = np.repeat(ovens, parts), logs.ravel()
options = dict(x_scale="jac", jac="3-point", ftol=1e-14, xtol=1e-14,
               gtol=1e-14, max_nfev=2000)


def max_loglik(residual):
    r = minimize_scalar(
        lambda u: -norm.logpdf(residual, scale=np.exp(u)).sum(),
        bounds=(-4, 2), method="bounded", options={"xatol": 1e-9})
    return -r.fun


free = least_squares(lambda p: raw_y - log_median(raw_T, p),
                     [np.log(120), 1.1, 2.5, 700.0],
                     bounds=([-50, -10, -50, hot + 0.01],
                             [50, 10, 500, 5000]), **options)
assert abs(free.x[3] - est[3]) < 0.02
assert np.allclose(free.x[:3], est[:3], atol=2e-3)
T_shift = est[3] + 20.0
held = least_squares(
    lambda p: raw_y - log_median(raw_T, np.append(p, T_shift)),
    [np.log(120), 1.1, 2.5], **options)
dev_direct = 2 * (max_loglik(free.fun) - max_loglik(held.fun))
assert abs(dev_direct - dev_T0(T_shift - hot)) < 1e-4


def crossing(func, inside, outside, unbounded):
    if func(outside) <= crit:
        return unbounded
    return brentq(lambda z: func(z) - crit, inside, outside, xtol=1e-6)


log_dev = lambda u: dev_T0(np.exp(u))
u_best = np.log(est[3] - hot)
T_low = hot + np.exp(crossing(log_dev, u_best, np.log(1e-6), -np.inf))
T_high = hot + np.exp(crossing(log_dev, u_best, np.log(1e6), np.inf))
n_low = crossing(dev_n, est[2], 0.01, -np.inf)
n_high = crossing(dev_n, est[2], 60.0, np.inf)

# Fisher covariance against projected columns and profile geometry.
equal = np.full(len(ovens), float(parts))
C = covariance(ovens, truth, equal, noise)
rho = correlation(C)
X2 = np.column_stack([np.ones(len(ovens)), inverse_energy(ovens)])
Q2 = np.linalg.qr(X2)[0]
project = lambda y: y - Q2 @ (Q2.T @ y)
u = -project(np.log(T0 - ovens))
v = -n0 * project(1 / (T0 - ovens))
assert abs(rho + u @ v / np.sqrt((u @ u) * (v @ v))) < 1e-8
step = 0.2
plus = fit_at_gap(T0 - hot + step, ovens, mu)
minus = fit_at_gap(T0 - hot - step, ovens, mu)
curve = parts * (plus[0] + minus[0]) / (2 * noise**2 * step**2)
assert abs(curve * C[3, 3] - 1) < 0.01
slope = C[2, 3] / C[3, 3]
assert abs((plus[1][2] - minus[1][2]) / (2 * step) / slope - 1) < 0.01
se_T_fixed_n = noise / np.sqrt(parts * (v @ v))
assert abs(se_T_fixed_n / np.sqrt(C[3, 3] * (1 - rho**2)) - 1) < 1e-6

# Positive correlation for random temperatures and part numbers.
random_rho = []
for _ in range(500):
    S0 = rng.uniform(500, 900)
    temps = np.sort(rng.uniform(0.5 * S0, S0 - 5, rng.integers(5, 11)))
    w = rng.integers(5, 41, len(temps)).astype(float)
    p = np.array([3.0, rng.uniform(0.5, 2), rng.uniform(1, 6), S0])
    random_rho.append(correlation(covariance(temps, p, w, 1.0)))
assert min(random_rho) > 0
three = ovens[[0, 3, 7]]
for gap in (15.0, 80.0, 300.0):
    assert fit_at_gap(gap, three, log_median(three, truth))[0] < 1e-20

# Both limiting models of the profile.
one, x = np.ones(len(ovens)), inverse_energy(ovens)
far = linear_misfit([one, x, (ovens - Tr) / 100], mu)
assert abs(fit_at_gap(1e6, ovens, mu)[0] / far - 1) < 0.01
near = linear_misfit([one, x, (ovens == hot).astype(float)], mu)
d1 = fit_at_gap(1e-150, ovens, mu)[0] - near
d2 = fit_at_gap(1e-300, ovens, mu)[0] - near
# The approach is inverse-logarithmic: doubling the log halves the error.
assert abs(d2 / d1 - 0.5) < 0.03


def expected_plateau(temps, misfit):
    count = parts * len(temps)
    return count * np.log1p(parts * misfit / (count * noise**2))


plateau_far = expected_plateau(ovens, far)
plateau_near = expected_plateau(ovens, near)
cold = ovens[:6]
cold_far = linear_misfit([np.ones(6), inverse_energy(cold),
                          (cold - Tr) / 100], mu[:6])
cold_plateau = expected_plateau(cold, cold_far)
assert plateau_far > crit and cold_plateau < crit
C_cold = covariance(cold, truth, equal[:6], noise)
cold_mis, cold_est = fit(cold, means[:6])
cold_data_far = linear_misfit([np.ones(6), inverse_energy(cold),
                               (cold - Tr) / 100], means[:6])
cold_within = within_cells[:6].sum()
cold_data_plateau = parts * 6 * np.log(
    (cold_within + parts * cold_data_far)
    / (cold_within + parts * cold_mis))


def simulate(sd, gaps, reps):
    """Refit many synthetic experiments on a grid of T0."""
    y = mu + sd / np.sqrt(parts) * rng.normal(size=(reps, len(ovens)))
    scatter = sd**2 * rng.chisquare(total - len(ovens), reps)
    best, use = np.full(reps, np.inf), np.zeros(reps)

    def evaluate(gap):
        X = np.column_stack([one, x, -np.log1p((hot - ovens) / gap)])
        Q, R = np.linalg.qr(X)
        c = y @ Q
        row = np.array([1.0, inverse_energy(T_use),
                        -np.log1p((hot - T_use) / gap)])
        return (np.sum((y - c @ Q.T)**2, axis=1),
                c @ np.linalg.solve(R.T, row))

    for gap in np.append(gaps, T0 - hot):
        mis, pred = evaluate(gap)
        better = mis < best
        best[better], use[better] = mis[better], pred[better]
    at_truth = evaluate(T0 - hot)[0]
    dev = total * np.log((scatter + parts * at_truth)
                         / (scatter + parts * best))
    return np.mean(dev <= crit), use


g_use = gradient(np.array([T_use]), truth)[0]
se_use_truth = np.sqrt(g_use @ C @ g_use)
coverage, use_sim = simulate(noise, np.geomspace(0.05, 1e5, 600), 3000)
assert abs(coverage - 0.95) < 0.02
small_use = simulate(noise / 10, np.geomspace(25, 60, 1000), 3000)[1]
# Small noise isolates the leading-order covariance; 6% covers sampling.
assert abs(small_use.std() / (se_use_truth / 10) - 1) < 0.06
sim_half = np.diff(np.quantile(use_sim, [0.1587, 0.8413]))[0] / 2

C_est = covariance(ovens, est, equal, sd_fit)
g_est = gradient(np.array([T_use]), est)[0]
se_use = np.sqrt(g_est @ C_est @ g_est)
se_no_corr = np.sqrt(np.sum(g_est**2 * np.diag(C_est)))
life = lambda p: np.exp(log_median(T_use, p))
low_p = fit_at_gap(T_low - hot, ovens, means)[1]
high_p = fit_at_gap(T_high - hot, ovens, means)[1]

# Neglected effects, with rough cobalt-scale material inputs.
mismatch, modulus, atom_vol = 1e-5, 100e9, 1.1e-29
stress_slope = 3 * mismatch * modulus
void_length, lead_length = 20.0, 1e5
void_K = void_length / lead_length / (3 * mismatch)
softening, oven_error, flow_cap, transition = 3e-4, 2.0, 0.8e9, 695.0


def relief(h):
    out = []
    for t in ovens:
        phi = h / (T0 - t)
        area = quad(lambda z: (1 - z)**(-n0), 0, phi,
                    epsabs=1e-15, epsrel=1e-13)[0]
        out.append(np.log(area / phi))
    return np.array(out)


barrier = -stress_slope * (T0 - ovens) * atom_vol / (constants.k * ovens)
oven_shift = np.zeros(len(ovens))
oven_shift[-1] = log_median(hot + oven_error, truth) - mu[-1]
effects = [("barrier lowering", barrier),
           ("void stress relief", relief(void_K)),
           ("1/T mobility", np.log(ovens / Tr)),
           ("elastic softening",
            -n0 * np.log(1 - softening * (ovens - Tr))),
           ("hottest oven +2 K", oven_shift)]
shifts = [(name, fit(ovens, mu + d)[1] - truth, np.max(np.abs(d)))
          for name, d in effects]
E_shift = -stress_slope * atom_vol * T0 / constants.e
assert abs(shifts[0][1][1] - E_shift) < 1e-5
assert abs(shifts[0][1][2]) < 1e-3 and abs(shifts[0][1][3]) < 1e-2
tiny = void_K / 1000
tiny_shift = fit(ovens, mu + relief(tiny))[1] - truth
assert abs(tiny_shift[3] / (-tiny / 2) - 1) < 0.02
use_stress = stress_slope * (T0 - T_use)
cap_factor = max(1.0, use_stress / flow_cap)**n0

print(f"True: A {np.exp(a):.0f} h, Ea {Ea:.2f} eV, n {n0:.1f}, "
      f"T0 {T0:.0f} K, log sd {noise:.2f}, Tr {Tr:.0f} K")
print(f"Parts per oven {parts}, total {total}; "
      f"longest life {np.exp(logs.max()):.0f} h")
print(f"Temperature of shortest median life: {T_fast:.1f} K")
for t, m, y in zip(ovens, mu, means):
    print(f"Oven {t:.0f} K: true median {np.exp(m):.1f} h, "
          f"sample geometric mean {np.exp(y):.1f} h")
print(f"Fit: A {np.exp(est[0]):.1f} h, Ea {est[1]:.3f} eV, "
      f"n {est[2]:.3f}, T0 {est[3]:.2f} K, log sd {sd_fit:.4f}")
print(f"95% deviance threshold: {crit:.3f}")
print(f"95% profile interval T0: {T_low:.1f} to {T_high:.1f} K")
print(f"95% profile interval n: {n_low:.2f} to {n_high:.2f}")
print("Ridge: T0 (K), refitted n, Ea (eV), deviance, "
      "deviance with n held at best fit")
for t in np.arange(670.0, 731.0, 10.0):
    m, p = fit_at_gap(t - hot, ovens, means)
    cut = deviance(misfit_fixed_n(est[2], t - hot, means))
    print(f"  {t:.0f}, {p[2]:.3f}, {p[1]:.3f}, "
          f"{deviance(m):.2f}, {cut:.2f}")
print(f"At true parameters: corr(n,T0) {rho:.4f}, "
      f"ridge slope {slope:.4f} per K")
print(f"Standard errors: Ea {np.sqrt(C[1,1]):.3f} eV, "
      f"n {np.sqrt(C[2,2]):.3f}, T0 {np.sqrt(C[3,3]):.2f} K")
print(f"Standard error of T0 with n known: {se_T_fixed_n:.2f} K")
print(f"At fitted parameters: corr(n,T0) {correlation(C_est):.4f}")
print(f"Smallest correlation in 500 random designs: {min(random_rho):.4f}")
print(f"Expected deviance plateaus: T0 to hottest oven "
      f"{plateau_near:.1f}, T0 to infinity {plateau_far:.1f}")
print(f"Simulated coverage of 95% T0 interval: {100*coverage:.1f} %")
print(f"Six cooler ovens: corr(n,T0) {correlation(C_cold):.5f}, "
      f"linearized T0 error {np.sqrt(C_cold[3,3]):.1f} K")
print(f"Six cooler ovens: expected infinite-T0 deviance {cold_plateau:.2f}")
print(f"Six cooler ovens, this data: best T0 in scan {cold_est[3]:.1f} K, "
      f"infinite-T0 deviance {cold_data_plateau:.2f}")
print(f"Use at {T_use:.0f} K: true median {life(truth):.3e} h, "
      f"fitted {life(est):.3e} h")
print(f"Use log-life error: full covariance {se_use:.3f}, "
      f"all correlations dropped {se_no_corr:.3f}")
print(f"Use log-life error at truth: linearized {se_use_truth:.3f}, "
      f"simulated central half-width {sim_half:.3f}")
print(f"Use life at T0 interval ends: {life(low_p):.3e}, "
      f"{life(high_p):.3e} h")
print(f"Rough inputs: mismatch {mismatch*1e6:.0f} ppm/K, effective modulus "
      f"{modulus/1e9:.0f} GPa, atomic volume {atom_vol*1e27:.3f} nm3")
print(f"Void {void_length:.0f} nm in lead {lead_length/1000:.0f} um: "
      f"temperature equivalent h {void_K:.2f} K")
print(f"Softening coefficient {softening:.1e} per K; "
      f"stress slope {stress_slope/1e6:.1f} MPa/K")
print("Neglected effect: max |log-life change|; shifts Ea (eV), n, T0 (K)")
for name, d, largest in shifts:
    print(f"  {name}: {largest:.3f}; {d[1]:+.3f}, {d[2]:+.3f}, {d[3]:+.2f}")
print(f"Elastic stress: coldest oven "
      f"{stress_slope*(T0-ovens[0])/1e9:.3f} GPa, use {use_stress/1e9:.3f} GPa")
print(f"Plastic cap {flow_cap/1e9:.1f} GPa, parts cooled straight from stress-free to use temperature: use life longer by factor "
      f"{cap_factor:.2f}")
print(f"Rough hcp-fcc transition {transition:.0f} K; "
      f"hottest oven lies {transition-hot:.0f} K below")
print("OK")
```

Output:

```
True: A 100 h, Ea 1.20 eV, n 3.0, T0 690 K, log sd 0.30, Tr 575 K
Parts per oven 30, total 240; longest life 2430 h
Temperature of shortest median life: 609.9 K
Oven 475 K: true median 1648.0 h, sample geometric mean 1615.6 h
Oven 500 K: true median 551.3 h, sample geometric mean 546.1 h
Oven 525 K: true median 223.5 h, sample geometric mean 217.3 h
Oven 550 K: true median 109.6 h, sample geometric mean 109.1 h
Oven 575 K: true median 65.8 h, sample geometric mean 61.9 h
Oven 600 K: true median 50.0 h, sample geometric mean 49.5 h
Oven 625 K: true median 52.5 h, sample geometric mean 52.6 h
Oven 650 K: true median 95.5 h, sample geometric mean 86.1 h
Fit: A 155.5 h, Ea 1.255 eV, n 3.624, T0 702.49 K, log sd 0.2739
95% deviance threshold: 3.841
95% profile interval T0: 681.0 to 743.7 K
95% profile interval n: 2.37 to 6.16
Ridge: T0 (K), refitted n, Ea (eV), deviance, deviance with n held at best fit
  670, 1.761, 1.037, 12.73, 366.59
  680, 2.332, 1.116, 4.33, 166.83
  690, 2.902, 1.183, 1.00, 44.53
  700, 3.479, 1.241, 0.03, 1.37
  710, 4.066, 1.294, 0.23, 9.22
  720, 4.664, 1.341, 1.03, 36.63
  730, 5.275, 1.385, 2.13, 67.46
At true parameters: corr(n,T0) 0.9862, ridge slope 0.0588 per K
Standard errors: Ea 0.078 eV, n 0.689, T0 11.55 K
Standard error of T0 with n known: 1.91 K
At fitted parameters: corr(n,T0) 0.9889
Smallest correlation in 500 random designs: 0.8935
Expected deviance plateaus: T0 to hottest oven 144.0, T0 to infinity 44.8
Simulated coverage of 95% T0 interval: 95.2 %
Six cooler ovens: corr(n,T0) 0.99612, linearized T0 error 122.8 K
Six cooler ovens: expected infinite-T0 deviance 1.10
Six cooler ovens, this data: best T0 in scan 646.2 K, infinite-T0 deviance 3.00
Use at 378 K: true median 9.978e+05 h, fitted 1.178e+06 h
Use log-life error: full covariance 0.327, all correlations dropped 1.508
Use log-life error at truth: linearized 0.326, simulated central half-width 0.326
Use life at T0 interval ends: 7.176e+05, 2.143e+06 h
Rough inputs: mismatch 10 ppm/K, effective modulus 100 GPa, atomic volume 0.011 nm3
Void 20 nm in lead 100 um: temperature equivalent h 6.67 K
Softening coefficient 3.0e-04 per K; stress slope 3.0 MPa/K
Neglected effect: max |log-life change|; shifts Ea (eV), n, T0 (K)
  barrier lowering: 1.082; -0.142, -0.000, -0.00
  void stress relief: 0.278; -0.001, -0.014, -3.86
  1/T mobility: 0.191; -0.037, +0.072, +0.77
  elastic softening: 0.089; -0.012, +0.073, +0.75
  hottest oven +2 K: 0.088; -0.023, -0.282, -6.67
Elastic stress: coldest oven 0.645 GPa, use 0.936 GPa
Plastic cap 0.8 GPa, parts cooled straight from stress-free to use temperature: use life longer by factor 1.60
Rough hcp-fcc transition 695 K; hottest oven lies 45 K below
OK
```
